**Parallel first-order channels: one time constant, different yields**

For a precursor N that decomposes irreversibly from one well-mixed population through channels with constant rate constants kᵢ, each primary product follows Pᵢ(t) = N₀(kᵢ/K)(1 − e^(−Kt)). Here N₀ is the initial amount of precursor, K is the sum of all kᵢ, and kᵢ/K is the yield of channel i. The program asserts this result against numerically integrated rate equations, a four-channel matrix exponential and randomly drawn competing clocks. It also asserts the apparent barrier of K, the time gap for two exchanging forms of the precursor, the delay of a secondary product, the slow rate caused by a reverse reaction, and the small shift caused by a temperature spread. In the example, k₁ = 39.30 s⁻¹ and k₂ = 6.59 s⁻¹ give a common time constant of 21.79 ms and yields of 85.64 % and 14.36 %. A wall reaction with an assumed probability of 10⁻³ per hit shortens the common time to about 14 ms and leaves the ratio of the two gas-phase products unchanged, provided that the wall neither removes nor releases them. The remaining lines of the output size further neglected effects, such as secondary collisions, axial dispersion, gas heat-up and tunnelling, from rough inputs.

## Numerical verification

```python
"""
Result under test: a precursor N that decomposes through parallel, irreversible
first-order channels with rate constants k_i gives products
    P_i(t) = N0 * (k_i/K) * (1 - exp(-K t)),   K = sum of all k_i.
All products share the time constant 1/K; only the yields Y_i = k_i/K differ.
Symbols: E barrier, A prefactor, T temperature, w exchange rate between two
forms of the precursor, kd decay constant of a primary product, r reverse rate.
Amounts are fractions of the initial precursor; times in s inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

kB_eV = const.k / const.e
torr = const.atm / 760.0

# Model parameters: round illustrative values, without pressure falloff
A = 1.0e14
E = np.array([3.2, 3.4])
T = 1300.0


def rate_constants(temperature):
    return A * np.exp(-E / (kB_eV * temperature))


k = rate_constants(T)
k1, k2 = k
K = k.sum()
tau = 1.0 / K
Y = k / K


def simulate(rates):
    """Integrate the rate equations; return solution, yields, 63.2% times."""
    rates = np.asarray(rates, float)
    total = rates.sum()
    end = 30.0 / total

    def rhs(t, y):
        return np.concatenate(([-np.sum(rates * y[0])], rates * y[0]))

    sol = solve_ivp(rhs, (0, end), [1.0] + [0.0] * len(rates),
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    max_step=0.2 / total, dense_output=True)
    assert sol.success
    final = sol.y[1:, -1]
    level = 1.0 - np.exp(-1.0)
    times = [brentq(lambda t: sol.sol(t)[i + 1] - level * final[i], 0, end)
             for i in range(len(rates))]
    return sol, final, np.array(times)


# Rate equations integrated numerically against the closed result
sol, yields_num, rise_num = simulate(k)
sample = np.array([0.005, 0.010, 0.020, 0.050, 0.100])
products = Y[:, None] * (1 - np.exp(-K * sample))
assert np.allclose(sol.sol(sample)[1:], products, rtol=1e-6, atol=1e-9)
assert np.allclose(yields_num, Y, rtol=1e-7)
assert np.allclose(rise_num, tau, rtol=1e-6)

# Four channels, matrix exponential of the full rate matrix
four = np.array([50.0, 12.0, 3.0, 0.2])
G4 = np.zeros((5, 5))
G4[0, 0] = -four.sum()
G4[1:, 0] = four
for t in (0.002, 0.02, 0.2):
    expected = four / four.sum() * (1 - np.exp(-four.sum() * t))
    assert np.allclose(expm(G4 * t)[1:, 0], expected, rtol=1e-9)

# Competing random clocks: waiting time given which channel fired
rng = np.random.default_rng(7)
clock1 = rng.exponential(1 / k1, 2_000_000)
clock2 = rng.exponential(1 / k2, 2_000_000)
slow_wins = clock2 < clock1
wait_fast = clock1[~slow_wins]
wait_slow = clock2[slow_wins]
for wait in (wait_fast, wait_slow):
    # five standard errors of the sample mean and of the sample fraction
    assert abs(wait.mean() / tau - 1) < 5 / np.sqrt(len(wait))
    p = 1 - np.exp(-1)
    assert abs(np.mean(wait < tau) - p) < 5 * np.sqrt(p*(1-p)/len(wait))
assert abs(slow_wins.mean() - Y[1]) < 5 * np.sqrt(Y[0]*Y[1]/len(clock1))

# Changing only the fast channel changes the timing of the slow product
_, y_closed, t_closed = simulate([k2])
_, y_double, t_double = simulate([2 * k1, k2])
assert np.isclose(t_closed[0], 1 / k2, rtol=1e-6)
assert t_double[1] < rise_num[1] and y_double[1] < yields_num[1]

# Apparent barrier of the common constant, by finite difference
h = 0.1
dlnK = (np.log(rate_constants(T + h).sum())
        - np.log(rate_constants(T - h).sum())) / (2 * h)
E_apparent = dlnK * kB_eV * T**2
assert abs(E_apparent - np.sum(Y * E)) < 1e-5


def mean_appearance(generator, start, index, end=3.0):
    """Mean appearance time from the full time-dependent solution."""
    final = (expm(generator * end) @ start)[index]
    value, _ = quad(lambda t: 1 - (expm(generator*t) @ start)[index] / final,
                    0, end, epsabs=1e-10, epsrel=1e-10, limit=200)
    return value


# Two equally populated forms, each feeding one channel, exchange rate w
a, b = 2 * k1, 2 * k2


def exchange_gap(w):
    return (a - b) / ((a + 2 * w) * (b + 2 * w))


gap_rows = []
for w in (0.0, 10.0, 100.0, 1000.0):
    G = np.array([[-a - w, w, 0, 0], [w, -b - w, 0, 0],
                  [a, 0, 0, 0], [0, b, 0, 0]])
    start = np.array([0.5, 0.5, 0, 0])
    gap = mean_appearance(G, start, 3) - mean_appearance(G, start, 2)
    assert abs(gap - exchange_gap(w)) < 1e-8
    gap_rows.append((w, gap))

# A secondary product really does appear later
kd = 10.0
G = np.array([[-K, 0, 0, 0], [k1, 0, 0, 0], [k2, 0, -kd, 0], [0, 0, kd, 0]])
t_secondary = mean_appearance(G, np.array([1.0, 0, 0, 0]), 3)
assert abs(t_secondary - (1 / K + 1 / kd)) < 1e-7

# Slow reversal of channel 2: extra slow rate, channel 1 takes all
r = 1.0
G = np.array([[-K, 0, r], [k1, 0, 0], [k2, 0, -r]])
slow_rate = np.sort(np.abs(np.linalg.eigvals(G)))[1]
assert abs(slow_rate / (r * k1 / K) - 1) < r / K  # first order in r/K
assert expm(G * 30.0)[1, 0] > 1 - 1e-8

# Temperature spread between gas parcels, Gaussian with 10 K deviation
sigma_T = 10.0
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights / weights.sum()
k_nodes = np.array([rate_constants(T + sigma_T * x) for x in nodes])
K_nodes = k_nodes.sum(axis=1)
t_spread = np.array([np.sum(weights * k_nodes[:, i] / K_nodes**2)
                     / np.sum(weights * k_nodes[:, i] / K_nodes)
                     for i in range(2)])
shift = t_spread[1] / t_spread[0] - 1
shift_estimate = -sigma_T**2 * dlnK * (E[1] - E[0]) / (kB_eV * T**2)
assert shift < 0
assert abs(shift / shift_estimate - 1) < 0.05  # leading order in the spread

# Sizes of neglected effects in the flow tube (rough inputs)
radius, flow_speed = 0.01, 10.0
p_bath, p_precursor = 10.0, 1.0e-6
mass = 101.0 * const.atomic_mass
speed = np.sqrt(8 * const.k * T / (np.pi * mass))
diameter = 0.5e-9
k_coll = np.pi * diameter**2 * np.sqrt(2) * speed
n_precursor = p_precursor * torr / (const.k * T)
n_bath = p_bath * torr / (const.k * T)
secondary_ceiling = k_coll * n_precursor
relaxation = k_coll * n_bath / 1000.0
diffusivity = 0.1e-4 * (760 / p_bath) * (T / 300.0)**1.75
diffusion_limit = 2.405**2 * diffusivity / radius**2
wall_rows = []
for gamma in (1e-4, 1e-3):
    k_wall = 1 / (2 * radius / (gamma * speed) + 1 / diffusion_limit)
    _, y_wall, t_wall = simulate([k1, k2, k_wall])
    assert np.allclose(t_wall, t_wall[0], rtol=1e-6)
    assert np.isclose(y_wall[1] / y_wall[0], k2 / k1, rtol=1e-7)
    assert t_wall[0] < tau and np.all(y_wall[:2] < Y)
    wall_rows.append((gamma, k_wall, t_wall[0], y_wall))
D_axial = diffusivity + (flow_speed * radius)**2 / (48 * diffusivity)
decay_length_inv = (np.sqrt(flow_speed**2 + 4 * D_axial * K)
                    - flow_speed) / (2 * D_axial)
dispersion_error = flow_speed * decay_length_inv / K - 1
heat_up = 1 / diffusion_limit
wavenumber = 1500.0
u = const.h * const.c * wavenumber * 100 / (const.k * T)
tunnelling = 1 + u**2 / 24
K_hot = rate_constants(T + 10).sum() / K - 1

print(f"Prefactor, both channels: {A:.1e} 1/s")
print(f"Barriers, channels 1 and 2: {E[0]:.1f}, {E[1]:.1f} eV")
print(f"Temperature: {T:.0f} K; kT = {kB_eV*T:.4f} eV")
print(f"k1 = {k1:.2f} 1/s; k2 = {k2:.2f} 1/s; K = {K:.2f} 1/s")
print(f"Ratio k2/k1: {k2/k1:.4f}")
print(f"1/k1 = {1e3/k1:.1f} ms; 1/k2 = {1e3/k2:.1f} ms")
print(f"Common time constant 1/K: {1e3*tau:.2f} ms")
print(f"Common half-time ln2/K: {1e3*np.log(2)*tau:.2f} ms")
print(f"Yields, channels 1 and 2: {100*Y[0]:.2f}, {100*Y[1]:.2f} %")
print(f"Integrated 63.2% times, 1 and 2: {1e3*rise_num[0]:.2f}, "
      f"{1e3*rise_num[1]:.2f} ms")
print("Time (ms): P1, P2, P2 by misconception with right yield (% of N0)")
for j, t in enumerate(sample):
    wrong = Y[1] * (1 - np.exp(-k2 * t))
    print(f"  {1e3*t:.0f}: {100*products[0, j]:.2f}, "
          f"{100*products[1, j]:.2f}, {100*wrong:.2f}")
print(f"Initial loss rate by misconception: {np.sum(Y*k):.2f} 1/s")
print(f"Random clocks: number of trials {len(clock1)}")
print(f"  mean wait, channel 1 won: {1e3*wait_fast.mean():.2f} ms")
print(f"  mean wait, channel 2 won: {1e3*wait_slow.mean():.2f} ms")
print(f"  mean of all channel 2 clocks: {1e3*clock2.mean():.1f} ms")
print(f"  share won by channel 2: {100*slow_wins.mean():.2f} %")
print(f"Channel 1 closed: 63.2% time of product 2 {1e3*t_closed[0]:.1f} ms")
print(f"k1 doubled: 63.2% time of product 2 {1e3*t_double[1]:.2f} ms, "
      f"yield {100*y_double[1]:.2f} %")
print(f"Apparent barrier of K: {E_apparent:.4f} eV")
print("Two forms: exchange rate w (1/s), mean time gap 2 minus 1 (ms)")
for w, gap in gap_rows:
    print(f"  {w:.0f}: {1e3*gap:.4f}")
print(f"Secondary product, kd = {kd:.0f} 1/s: mean appearance "
      f"{1e3*t_secondary:.1f} ms")
print(f"Reverse rate r = {r:.0f} 1/s: slow rate {slow_rate:.3f} 1/s, "
      f"estimate {r*k1/K:.3f} 1/s")
print(f"Tube radius {100*radius:.0f} cm; flow speed {flow_speed:.0f} m/s")
print(f"Bath {p_bath:.0f} Torr; precursor {p_precursor:.0e} Torr")
print(f"Change of K for +10 K: {100*K_hot:.1f} %")
print(f"Spread {sigma_T:.0f} K: mean times 1 and 2 {1e3*t_spread[0]:.3f}, "
      f"{1e3*t_spread[1]:.3f} ms; shift {100*shift:.2f} %")
for gamma, kw, tw, yw in wall_rows:
    print(f"Wall reaction probability {gamma:.0e}: rate {kw:.2f} 1/s, "
          f"common time {1e3*tw:.2f} ms")
    print(f"  yields 1, 2, wall: {100*yw[0]:.2f}, {100*yw[1]:.2f}, "
          f"{100*yw[2]:.2f} %")
print(f"Secondary collisions, partner of precursor mass: {secondary_ceiling:.2f} 1/s, "
      f"{100*secondary_ceiling/K:.1f} % of K")
print(f"Internal relaxation (1000 collisions): {relaxation:.1e} 1/s")
print(f"  two-form time gap at that rate: {1e9*exchange_gap(relaxation):.1f} ns")
print(f"Diffusivity in bath: {1e4*diffusivity:.0f} cm2/s")
print(f"Axial dispersion error of apparent K: {100*dispersion_error:.2f} %")
print(f"Gas heat-up time: {1e3*heat_up:.2f} ms, {100*heat_up/tau:.1f} % of 1/K")
print(f"Tunnelling factor at {wavenumber:.0f} 1/cm: {tunnelling:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
Prefactor, both channels: 1.0e+14 1/s
Barriers, channels 1 and 2: 3.2, 3.4 eV
Temperature: 1300 K; kT = 0.1120 eV
k1 = 39.30 1/s; k2 = 6.59 1/s; K = 45.89 1/s
Ratio k2/k1: 0.1677
1/k1 = 25.4 ms; 1/k2 = 151.7 ms
Common time constant 1/K: 21.79 ms
Common half-time ln2/K: 15.10 ms
Yields, channels 1 and 2: 85.64, 14.36 %
Integrated 63.2% times, 1 and 2: 21.79, 21.79 ms
Time (ms): P1, P2, P2 by misconception with right yield (% of N0)
  5: 17.56, 2.95, 0.47
  10: 31.52, 5.29, 0.92
  20: 51.43, 8.63, 1.77
  50: 77.00, 12.92, 4.03
  100: 84.77, 14.22, 6.93
Initial loss rate by misconception: 34.60 1/s
Random clocks: number of trials 2000000
  mean wait, channel 1 won: 21.77 ms
  mean wait, channel 2 won: 21.83 ms
  mean of all channel 2 clocks: 151.7 ms
  share won by channel 2: 14.34 %
Channel 1 closed: 63.2% time of product 2 151.7 ms
k1 doubled: 63.2% time of product 2 11.74 ms, yield 7.74 %
Apparent barrier of K: 3.2287 eV
Two forms: exchange rate w (1/s), mean time gap 2 minus 1 (ms)
  0: 63.1226
  10: 19.9923
  100: 1.1014
  1000: 0.0156
Secondary product, kd = 10 1/s: mean appearance 121.8 ms
Reverse rate r = 1 1/s: slow rate 0.854 1/s, estimate 0.856 1/s
Tube radius 1 cm; flow speed 10 m/s
Bath 10 Torr; precursor 1e-06 Torr
Change of K for +10 K: 24.6 %
Spread 10 K: mean times 1 and 2 22.382, 22.314 ms; shift -0.31 %
Wall reaction probability 1e-04: rate 2.60 1/s, common time 20.62 ms
  yields 1, 2, wall: 81.05, 13.60, 5.36 %
Wall reaction probability 1e-03: rate 24.96 1/s, common time 14.11 ms
  yields 1, 2, wall: 55.47, 9.30, 35.23 %
Secondary collisions, partner of precursor mass: 4.31 1/s, 9.4 % of K
Internal relaxation (1000 collisions): 4.3e+04 1/s
  two-form time gap at that rate: 8.8 ns
Diffusivity in bath: 99 cm2/s
Axial dispersion error of apparent K: -1.38 %
Gas heat-up time: 1.75 ms, 8.0 % of 1/K
Tunnelling factor at 1500 1/cm: 1.115
ALL CHECKS PASSED
```
